\section{The classical nondegenerate space-charge layer}

\subsection{Premises and conventions}

A semiconductor fills the half-space $z>0$ and has the uniform absolute permittivity $\varepsilon$. An insulator and a positively biased gate lie at $z<0$. All quantities depend on $z$ alone. The elementary charge is $e>0$, so an electron carries $-e$. Four premises define the problem.

\begin{enumerate}
\item The only charge in the semiconductor is that of mobile electrons of density $n(z)$. Dopants, traps and holes are absent.
\item The electrons are in thermal equilibrium at temperature $T$ and are nondegenerate.
\item The density follows the local electrostatic potential $\phi(z)$ classically, so that $n\propto \exp(e\phi/k_BT)$.
\item The sheet density $n_s=\int_0^\infty n\,dz$ is finite and is fixed by the gate, and the electric field vanishes as $z\to\infty$.
\end{enumerate}

The zero of potential is placed at the interface, $\phi(0)=0$. With $\psi=e\phi/k_BT$ and $n_0=n(0)$, the density is
\begin{equation}
n(z)=n_0\,e^{\psi(z)} .
\label{eq:boltz}
\end{equation}

\subsection{Solution of the Poisson--Boltzmann equation}

The charge density is $-en$, so Poisson's equation reads $\phi''=en/\varepsilon$. Multiplication by $e/k_BT$ and insertion of \eqref{eq:boltz} give
\begin{equation}
\psi''=\frac{2}{z_0^2}\,e^{\psi},\qquad z_0^2\equiv\frac{2\varepsilon k_BT}{e^2n_0}.
\label{eq:pb}
\end{equation}
Here $z_0>0$ is a length still expressed through the unknown $n_0$.

Multiplying \eqref{eq:pb} by $\psi'$ turns both sides into total derivatives:
\begin{equation}
\frac{d}{dz}\left[\frac{(\psi')^2}{2}-\frac{2}{z_0^2}\,e^{\psi}\right]=0 .
\label{eq:first}
\end{equation}
The bracket is therefore constant, and its value follows from the behaviour at large $z$. Since $\psi''>0$, the slope $\psi'$ increases with $z$; since it tends to zero, it is negative at every finite $z$. The density thus decreases monotonically, and because its integral is finite it tends to zero. Both terms in the bracket vanish at infinity, so the constant is zero. Taking the negative root,
\begin{equation}
\psi'=-\frac{2}{z_0}\,e^{\psi/2}.
\end{equation}
This is equivalent to
\begin{equation}
\frac{d}{dz}e^{-\psi/2}=-\frac{\psi'}{2}\,e^{-\psi/2}=\frac{1}{z_0}.
\end{equation}
Integration from $z=0$, where $\psi=0$, yields $e^{-\psi/2}=1+z/z_0$. Hence
\begin{equation}
\psi(z)=-2\ln\!\left(1+\frac{z}{z_0}\right),\qquad
n(z)=\frac{n_0}{(1+z/z_0)^2}.
\label{eq:profile}
\end{equation}

The sheet density now fixes the two constants. Integrating the profile gives
\begin{equation}
n_s=\int_0^\infty\frac{n_0\,dz}{(1+z/z_0)^2}=n_0z_0 .
\end{equation}
The definition in \eqref{eq:pb} states that $n_0z_0^2=2\varepsilon k_BT/e^2$. Dividing this by $n_0z_0=n_s$ gives $z_0$, and $n_0=n_s/z_0$ then gives the interface density:
\begin{equation}
\boxed{\,z_0=\frac{2\varepsilon k_BT}{e^2n_s},\qquad
n_0=\frac{e^2n_s^2}{2\varepsilon k_BT}\,}
\label{eq:result}
\end{equation}

\subsection{Field and distribution of charge}

The field $-\phi'$ obtained from \eqref{eq:profile} is
\begin{equation}
F(z)=\frac{F_s}{1+z/z_0},\qquad F_s=\frac{2k_BT}{ez_0}=\frac{en_s}{\varepsilon},
\label{eq:field}
\end{equation}
where the last form agrees with Gauss's law for the whole layer. Equations \eqref{eq:result} and \eqref{eq:field} also give $n_0k_BT=\varepsilon F_s^2/2$: the gas pressure at the interface equals the electrostatic stress.

The fraction of the electrons between the interface and depth $z$ is
\begin{equation}
\frac{1}{n_s}\int_0^z n(z')\,dz'=\frac{z}{z+z_0}.
\end{equation}
Half of the charge therefore lies within $z_0$, which is the median depth. The contribution to the mean depth from $0<z<L$ is
\begin{equation}
\frac{1}{n_s}\int_0^L z\,n(z)\,dz=z_0\left[\ln\!\left(1+\frac{L}{z_0}\right)-\frac{L}{L+z_0}\right].
\end{equation}
It grows without bound as $L\to\infty$, so the half-space layer has a median depth but no finite mean depth.

\subsection{Film of finite thickness}

Let the semiconductor end at $z=d$, with zero field there, and keep $n_s$ fixed. The symbols $z_0$ and $n_0$ retain their half-space values \eqref{eq:result}. With $n_b=n(d)$, the solution is
\begin{equation}
n(z)=\frac{n_b}{\cos^2[q(d-z)]},\qquad q^2=\frac{e^2n_b}{2\varepsilon k_BT},\qquad 0<qd<\frac{\pi}{2}.
\end{equation}
Indeed $\ln(n/n_b)=-2\ln\cos[q(d-z)]$ has zero slope at $d$ and second derivative $2q^2/\cos^2[q(d-z)]=e^2n/(\varepsilon k_BT)$, as Poisson's equation requires. Integration gives $n_s=n_b\tan(qd)/q$, and eliminating $n_b$ leaves
\begin{equation}
qz_0\tan(qd)=1 .
\label{eq:q}
\end{equation}
The left side rises from zero without bound on the allowed interval, so there is one root. The interface density is
\begin{equation}
n(0)=n_b\left[1+\tan^2(qd)\right]=n_0\left(1+q^2z_0^2\right).
\end{equation}
Since $q<\pi/2d$, its relative excess over $n_0$ is below $(\pi z_0/2d)^2$. Half of the charge lies within the depth $z_{1/2}$ given by $\tan[q(d-z_{1/2})]=\tfrac12\tan(qd)$.

\subsection{Limits set by degeneracy and quantisation}

For one isotropic parabolic band of effective mass $m$ with twofold spin degeneracy, the effective density of states is
\begin{equation}
N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
Nondegeneracy requires $n\ll N_c$. The density is largest at the interface, so the condition is $n_0\ll N_c$, or
\begin{equation}
n_s\ll n_{\mathrm{deg}},\qquad n_{\mathrm{deg}}=\frac{\sqrt{2\varepsilon k_BTN_c}}{e}.
\end{equation}

To test the classical treatment of motion along $z$, place an electron in the potential energy $-e\phi=2k_BT\ln(1+z/z_0)$ with a hard wall at $z=0$. The surface field defines the Airy length
\begin{equation}
\ell=\left(\frac{\hbar^2}{2meF_s}\right)^{1/3}.
\end{equation}
With $x=z/\ell$, $r=z_0/\ell$ and $E=\lambda eF_s\ell$, the Schr\"odinger equation for the envelope function $\chi$ becomes
\begin{equation}
-\frac{d^2\chi}{dx^2}+r\ln\!\left(1+\frac{x}{r}\right)\chi=\lambda\chi,\qquad \chi(0)=0 .
\label{eq:schr}
\end{equation}
Because $eF_s\ell=2k_BT/r$, the spacing of the two lowest levels is
\begin{equation}
\frac{\Delta}{k_BT}=\frac{2(\lambda_2-\lambda_1)}{r}.
\label{eq:spacing}
\end{equation}

For $r\to\infty$ the potential in \eqref{eq:schr} tends to $x$. The eigenvalues then tend to $a_1=2.338$ and $a_2=4.088$, where $\mathrm{Ai}(-a_j)=0$, and $\Delta/k_BT$ vanishes as $2(a_2-a_1)/r$. This is the classical limit. Diagonalising \eqref{eq:schr} on a grid gives $\Delta/k_BT=0.92$, $1.2$ and $1.4$ for $r=2$, $1$ and $1/2$. The spacing thus passes through $k_BT$ between $z_0=2\ell$ and $z_0=\ell$. Quantisation matters once $z_0$ has fallen to about the Airy length. Setting $z_0=\ell$ and using \eqref{eq:field} gives the corresponding sheet density
\begin{equation}
n_q=\frac{4\varepsilon\,m^{1/2}(k_BT)^{3/2}}{e^2\hbar}.
\end{equation}

\subsection{Numerical illustration: an amorphous InGaZnO channel}

Consider a model of an amorphous InGaZnO thin-film transistor channel at $T=300$ K, with a gate-induced sheet density $n_s=2 \times 10^{11}\ \mathrm{cm^{-2}}$. The assumed parameters are a relative permittivity of $10$, an effective mass of $0.3$ free-electron masses and a film thickness $d=100$ nm. The premises above, including the absence of traps, are part of the model.

Equation \eqref{eq:result} gives
\begin{equation}
z_0=14.3\ \mathrm{nm},\qquad n_0=1.40 \times 10^{17}\ \mathrm{cm^{-3}} .
\end{equation}
For the finite film, \eqref{eq:q} gives $qd=1.38$. The interface density is then $1.04$ times $n_0$, and half of the charge lies within $13.1$ nm.

The effective density of states is $N_c=4.12 \times 10^{18}\ \mathrm{cm^{-3}}$, so $n_0/N_c=0.034$. For the same Fermi level and interface band edge, the Fermi--Dirac integral of order $1/2$ gives $0.988$ times the Boltzmann density. The Airy length is $\ell=3.27$ nm, hence $z_0/\ell=4.36$. Equations \eqref{eq:schr} and \eqref{eq:spacing}, evaluated with the half-space potential, give $\Delta=0.57\,k_BT$, below the thermal energy.

The two limiting sheet densities are $n_{\mathrm{deg}}=1.09 \times 10^{12}\ \mathrm{cm^{-2}}$ and $n_q=1.82 \times 10^{12}\ \mathrm{cm^{-2}}$. As the gate raises $n_s$ in this model, $n_0$ reaches $N_c$ before $z_0$ falls to the Airy length.